# The Kondo coupling constant from the orthogonality catastrophe

A particle that scatters electrons in the s wave with phase shift $\delta$, and hops a distance $d$ in an electron gas of Fermi wave number $k_F$, has the coupling constant

$$K=2\left[\frac1\pi\arctan\frac{\sqrt{1-x}\,\tan\delta}{\sqrt{1+x\tan^2\delta}}\right]^2,\qquad x=j_0^2(k_Fd),\qquad j_0(z)=\frac{\sin z}{z}.\tag{1}$$

**At "a particle in an electron gas": the premises.** The particle occupies one of two equivalent sites $\mathbf R_1,\mathbf R_2$ and tunnels between them with a real matrix element $J$:

$$H=|1\rangle\langle1|\,H_1+|2\rangle\langle2|\,H_2+J\left(|1\rangle\langle2|+|2\rangle\langle1|\right).$$

Here $H_j$ describes non-interacting spin-1/2 electrons, in an isotropic band with Fermi velocity $v$, scattered by the particle at site $j$. The scattering is independent of spin and confined to the s wave. Since $\delta$ enters through $e^{2i\delta}$, we take $|\delta|<\pi/2$ and treat $|\delta|=\pi/2$ as a limit.

Electronic excitations are kept up to a cutoff energy $E_c=\hbar/\tau$, and the effect of faster ones is included in $J$. Within this range the dispersion is taken as linear and the scattering matrices as independent of energy. Phonons are left out. We write $\beta=1/k_BT$ and require $k_BT\ll E_c$.

**At "coupling constant": the convention.** Let $A$ be the modulus of the overlap between the ground states of $H_1$ and $H_2$, with both spins included. The constant $K$ is defined by $A\propto L^{-K}$ as the linear size $L$ of the gas grows. The vanishing of $A$ in this limit is the orthogonality catastrophe.

**At $x$: where the Bessel function comes from.** A state on the Fermi surface is a function of the direction $\hat{\mathbf k}$. The s wave centred on site $j$ is $u_j=e^{-ik_F\hat{\mathbf k}\cdot\mathbf R_j}$, normalised with the measure $d\Omega/4\pi$. With $\mu$ the cosine of the angle between $\hat{\mathbf k}$ and the hop,

$$\langle u_1|u_2\rangle=\frac12\int_{-1}^{1}e^{-ik_Fd\mu}\,d\mu=j_0(k_Fd).$$

The projectors $P_j=|u_j\rangle\langle u_j|$ therefore obey $\operatorname{tr}P_1P_2=x$. Each site multiplies its own s wave by $e^{2i\delta}$ and leaves orthogonal states unchanged, so its scattering matrix is

$$S_j=1+\zeta P_j,\qquad \zeta=e^{2i\delta}-1.$$

A state orthogonal to both $u_1$ and $u_2$ is scattered by neither site. For each spin the problem thus reduces to the plane spanned by these two waves.

**At the arctangent: the phase shift of the move.** With the particle at site 2, incoming amplitudes $c$ leave as $S_2c$. The scattering state of $H_1$ that has these outgoing amplitudes has incoming amplitudes $S_1^\dagger S_2c$. In the basis of its own scattering states $H_1$ describes free propagation, and the move acts as a scatterer with matrix

$$M=S_1^\dagger S_2.$$

In the plane, $\det S_j=e^{2i\delta}$, so the unitary matrix $M$ has determinant 1 and eigenvalues $e^{\pm2i\theta}$. Using $\zeta+\zeta^*=-|\zeta|^2$ and $|\zeta|^2=4\sin^2\delta$,

$$2\cos2\theta=\operatorname{tr}M=2+\zeta+\zeta^*+|\zeta|^2x=2-4(1-x)\sin^2\delta.$$

Since $\cos2\theta=1-2\sin^2\theta$, this gives

$$\sin^2\theta=(1-x)\sin^2\delta.\tag{2}$$

Equation (2) leaves a branch to be chosen. At $d=0$ the two Hamiltonians coincide and $\theta=0$, and we follow $\theta$ continuously as $d$ grows. For $|\delta|<\pi/2$ the right side of (2) stays below 1, so $\theta$ cannot reach $\pi/2$, and we may take $0\le\theta<\pi/2$. Dividing (2) by $\cos^2\theta=\cos^2\delta+x\sin^2\delta$,

$$\tan^2\theta=\frac{(1-x)\tan^2\delta}{1+x\tan^2\delta}.\tag{3}$$

**At the prefactor: from phase shifts to an overlap.** An energy-independent rotation among channels leaves the Fermi sea unchanged, so we may use the eigenchannels of $M$. There are four, with phase shifts $\pm\theta$ for each spin. Unfold each onto a line, with the incoming wave at $y<0$ and the outgoing wave at $y>0$, and close the line into a ring of length $L$. Electrons circulate in one direction with velocity $v$.

A potential $U(y)=\mp2\theta\hbar v\,w(y)$ with $\int w\,dy=1$ multiplies a passing wave by

$$\exp\left(-\frac{i}{\hbar v}\int U\,dy\right)=e^{\pm2i\theta},$$

and so represents the move. We define the cutoff by giving $w$ the Fourier transform $e^{-|q|v\tau/2}$.

By Tomonaga's bosonisation theorem, the density waves of a filled one-way channel with linear dispersion are independent oscillators. With $q_n=2\pi n/L$, $\omega_n=vq_n$ and Bose operators $b_n$, each channel has

$$H_1=\sum_{n\ge1}\hbar\omega_n\,b_n^\dagger b_n,\qquad \rho(y)=\sum_{n\ge1}\sqrt{\frac{q_n}{2\pi L}}\left(b_ne^{iq_ny}+b_n^\dagger e^{-iq_ny}\right).$$

The uniform part of the density, omitted from $\rho$, gives opposite energies in the $+$ and $-$ channels, which cancel at equal filling. The remaining perturbation is linear in the oscillators:

$$\int U\rho\,dy=\mp\sum_n\hbar\omega_n\lambda_n\left(b_n+b_n^\dagger\right),\qquad \lambda_n^2=\frac{4\theta^2}{2\pi Lq_n}e^{-\omega_n\tau}=\frac{\theta^2}{\pi^2n}e^{-\omega_n\tau}.$$

Equivalent sites have equal ground-state energies. This fixes the additive constant, and $H_2=\sum_n\hbar\omega_n(b_n^\dagger\mp\lambda_n)(b_n\mp\lambda_n)$.

The ground states of an oscillator before and after a displacement $\lambda$ overlap by $e^{-\lambda^2/2}$. Multiplying over all modes of the four channels, and using $\sum_nz^n/n=-\ln(1-z)$,

$$A=\exp\left(-2\sum_n\lambda_n^2\right)=\left(1-e^{-2\pi v\tau/L}\right)^{2\theta^2/\pi^2}\simeq\left(\frac{2\pi v\tau}{L}\right)^{2\theta^2/\pi^2}$$

for $L\gg v\tau$. Hence

$$K=2\left(\frac\theta\pi\right)^2,\tag{4}$$

which with (3) is (1). The prefactor comes from the four channels, each contributing $\theta^2/2\pi^2$.

**At the limits of the formula.** Because $0\le x\le1$, equation (2) gives $\theta\le|\delta|$, and so

$$K\le\frac{2\delta^2}{\pi^2}\le\frac12.$$

The first bound is reached at the zeros of $j_0$ and approached as $d\to\infty$. The value $1/2$ needs both $x=0$ and $|\delta|=\pi/2$. The bound rests on the premise of a single scattered partial wave, which gave one pair of phases $\pm\theta$ per spin.

For $k_Fd\ll1$ we have $1-x\simeq(k_Fd)^2/3$ and $\sin\theta\simeq\theta$. Therefore

$$K\simeq\frac{2\sin^2\delta}{3\pi^2}\,(k_Fd)^2.$$

**At "hops": why the same $K$ governs the rate.** Let the electrons be in thermal equilibrium with the particle at site 1. The golden rule, with its energy delta function written as a time integral, gives the rate of hopping to site 2:

$$W=\frac{J^2}{\hbar^2}\int_{-\infty}^{\infty}C(t)\,dt,\qquad C(t)=\left\langle e^{iH_1t/\hbar}e^{-iH_2t/\hbar}\right\rangle_1=e^{-\Phi(t)}.\tag{5}$$

We require that $C$ decay, at a rate $\gamma$, before a hop occurs: $W\ll\gamma$.

By the Gaussian rule for thermal averages of oscillator displacements, a mode with Bose occupation $n_B$ adds

$$\lambda^2\left[(n_B+1)(1-e^{-i\omega t})+n_B(1-e^{i\omega t})\right]$$

to $\Phi$. For $L\to\infty$ the sum $4\sum_n\lambda_n^2$ becomes $2{K}\int_0^\infty e^{-\omega\tau}d\omega/\omega$. Counting energy given to the electrons as $\varepsilon>0$ and energy taken from them as $\varepsilon<0$,

$$\Phi(t)=2{K}\int_{-\infty}^{\infty}\frac{\sigma(\varepsilon)}{\varepsilon^2}\,e^{-|\varepsilon|/E_c}\left(1-e^{-i\varepsilon t/\hbar}\right)d\varepsilon,\qquad \sigma(\varepsilon)=\frac{\varepsilon}{1-e^{-\beta\varepsilon}}.\tag{6}$$

At long times $(1-\cos(\varepsilon t/\hbar))/\varepsilon^2$ acts as $\pi|t|/\hbar$ times a delta function of $\varepsilon$. The real part of $\Phi$ then grows as $\gamma|t|$, with

$$\gamma=\frac{2\pi K}{\hbar}\,\sigma(0).\tag{7}$$

In the normal state $\sigma(0)=k_BT$, so $\gamma_n=2\pi Kk_BT/\hbar$.

**At the power $T^{2K-1}$: the time integral.** Expand $n_B=\sum_{m\ge1}e^{-m\beta\hbar\omega}$ and apply Frullani's integral, $\int_0^\infty(e^{-a\omega}-e^{-b\omega})\,d\omega/\omega=\ln(b/a)$, to each term:

$$\frac{\Phi}{2{K}}=\ln\left(1+\frac{it}{\tau}\right)+\sum_{m\ge1}\ln\left[1+\frac{t^2}{(\tau+m\hbar\beta)^2}\right].$$

For $\tau\ll\hbar\beta$, Euler's product for the hyperbolic sine turns the sum into $\ln[\sinh(\pi t/\hbar\beta)/(\pi t/\hbar\beta)]$. To leading order in $\tau/\hbar\beta$ the two terms combine into

$$C(t)=\left[\frac{i\hbar\beta}{\pi\tau}\sinh\frac{\pi(t-i\tau)}{\hbar\beta}\right]^{-2K}.$$

This function is analytic for $\tau-\hbar\beta<\operatorname{Im}t<\tau$, and for $K>0$ it decays at both ends of that strip. By Cauchy's theorem the path in (5) may be moved to $t=i\tau-i\hbar\beta/2+\hbar\beta u/\pi$ with $u$ real, where

$$C=\left(\frac{\pi k_BT}{E_c}\right)^{2K}(\cosh u)^{-2K}.$$

The substitution $z=\operatorname{sech}^2u$ makes the integral of $(\cosh u)^{-2K}$ over the real axis Euler's beta integral $B(K,1/2)$. The normal-state rate is

$$W_n=\frac{J^2}{\hbar E_c}\,\frac{\sqrt\pi\,\Gamma(K)}{\Gamma(K+1/2)}\left(\frac{\pi k_BT}{E_c}\right)^{2K-1}.\tag{8}$$

The factor $T^{2K}$ comes from the height of $C$ on the shifted path, and the factor $T^{-1}$ from its duration. For $0<K<1/2$ the rate falls as the temperature rises. At $K=1/2$ it is independent of temperature.

**At "superconducting": two more premises.** First, the electrons form a BCS state with a uniform gap $\Delta\ll E_c$ that the particle does not alter. Second, they still act as a harmonic bath: we keep (6), with the same $K$, as the second cumulant of the perturbation, and change the weight $\sigma$.

With $f(E)=1/(e^{\beta E}+1)$, the weight counts transitions from filled to empty states:

$$\sigma(\varepsilon)=\int g(E,E')\,f(E)\,[1-f(E')]\,dE,\qquad E'=E+\varepsilon.$$

The choice $g=1$ reproduces the normal-state $\sigma$ in (6). In the BCS state each energy carries the density of states $|E|/\sqrt{E^2-\Delta^2}$, and a potential even under time reversal carries the coherence factor $1-\Delta^2/EE'$. Thus

$$g=\frac{|EE'-\Delta^2|}{\sqrt{(E^2-\Delta^2)(E'^2-\Delta^2)}}\quad\text{for }|E|,|E'|>\Delta,$$

and $g=0$ otherwise. At $E'=E$ outside the gap, $g=1$. Since $f(1-f)=-k_BT\,df/dE$, we find $\sigma(0)=2k_BTf(\Delta)$, and (7) gives

$$\gamma_s=2f(\Delta)\,\gamma_n.\tag{9}$$

**At the gap: the overlap becomes finite.** At $T=0$ the transitions run from $E=-\Delta\cosh a$ to $E'=\Delta\cosh b$. The overlap is again the exponential of minus half the summed squared displacements, so $A_s=e^{-KI}$ with $I=\int_0^\infty\sigma\,e^{-\varepsilon/E_c}d\varepsilon/\varepsilon^2$. Writing $\eta=\Delta/E_c$,

$$I=\int_0^\infty\!\!\int_0^\infty\frac{1+\cosh a\cosh b}{(\cosh a+\cosh b)^2}\,e^{-\eta(\cosh a+\cosh b)}\,da\,db.$$

Extend both integrals over the real axis and divide by 4. Subtract $\sinh a\sinh b$ from the numerator, an odd term that integrates to zero. With $p=(a+b)/2$ and $r=(a-b)/2$, the numerator is $2\cosh^2r$, the sum $\cosh a+\cosh b$ is $2\cosh p\cosh r$, and $da\,db=2\,dp\,dr$. The integral over $r$ gives the modified Bessel function $\mathcal K_0$:

$$I=\frac12\int_{-\infty}^{\infty}\operatorname{sech}^2p\;\mathcal K_0(2\eta\cosh p)\,dp.$$

For $\eta\ll1$ use $\mathcal K_0(z)\simeq-\ln(z/2)-\gamma_E$, where $\gamma_E$ is Euler's constant. The weight $\frac{1}{2}\operatorname{sech}^2p$ integrates to one, and the mean of $\ln\cosh p$ with this weight is $1-\ln2$. Then $I=\ln(2/\eta)-1-\gamma_E$, and

$$A_s=\left(\frac{e^{1+\gamma_E}\Delta}{2E_c}\right)^K.\tag{10}$$

This is independent of $L$: in this model the gap removes the catastrophe.

For $k_BT\ll\Delta$, transitions across the gap keep their zero-temperature weight and add the constant $2{K}I$ to $\Phi$ once $|t|\gg\hbar/\Delta$. Scattering of thermal quasiparticles has a weight proportional to $e^{-\beta\Delta}$, so its contribution reaches order one at times $|t|\gg\hbar\beta$, where it is $\gamma_s|t|$. To leading order, therefore, $C=A_s^2e^{-\gamma_s|t|}$, and (5) gives

$$W_s=\frac{2J^2A_s^2}{\hbar^2\gamma_s}=\frac{J^2A_s^2\left(1+e^{\beta\Delta}\right)}{2\pi K\hbar\,k_BT},\tag{11}$$

under the condition $W_s\ll\gamma_s$.

**In numbers: a muon in a model of aluminium.** Let a positive muon hop between two equivalent interstitial sites of a model metal that stands for aluminium. The following parameters are all assumed, so the results belong to the model and not to the real metal:

- Fermi wave number $k_F$ = 17 nm⁻¹ and hop distance $d$ = 0.2 nm;
- phase shift $\delta$ = 1 rad;
- cutoff $E_c$ = 50 meV and tunnelling element $J$ = 2.0 × 10⁻⁷ eV;
- gap $\Delta$ = 0.2 meV in the superconducting state, and zero in the normal state.

Then $k_Fd$ = 3.4 and $x$ = 0.00565. Equation (2) gives $\theta$ = 0.996 rad, and (1) gives $K$ = 0.201, against the bound $2\delta^2/\pi^2$ = 0.203. The exponent in (8) is $2{K}-1$ = −0.598, so doubling the temperature multiplies the normal-state rate by 0.66.

At $T$ = 0.5 K the small parameters are $k_BT/E_c$ = 8.6 × 10⁻⁴, $\Delta/E_c$ = 0.0040 and $e^{-\beta\Delta}$ = 0.0096. Equation (10) gives $A_s$ = 0.394, and (7), (8), (9) and (11) give:

| State | $\gamma$ (s⁻¹) | $W$ (s⁻¹) | $W/\gamma$ |
|---|---|---|---|
| Normal | 8.3 × 10¹⁰ | 2.6 × 10⁵ | 3.2 × 10⁻⁶ |
| Superconducting | 1.6 × 10⁹ | 1.8 × 10⁷ | 0.012 |

Both states meet the condition $W\ll\gamma$. Opening the gap lengthens the decay time of $C$ by a factor of 52, and the model muon hops 70 times as fast as in the normal state at the same temperature.